Dear Ines,

The continuous-wave threshold of your diode laser follows from its pulsed threshold, the characteristic temperature T₀ of that threshold, its thermal resistance and its voltage, and the same equation fixes the mount temperature below which steady lasing is possible. Here is the derivation, with each premise stated before it is used.

1. Premises and conventions

T is the junction temperature and T_a the temperature of the mount, both in kelvin. The junction has one uniform temperature. All currents are positive, and "steady" means that T no longer changes with time.

(P1) The laser emits when the current I exceeds a threshold that depends on the junction temperature alone:

I_p(T) = I₀ exp(T/T₀).

I₀ and T₀ are positive constants. In a pulsed measurement the pulses are taken to be so short and so sparse that the junction stays at T_a. The pulsed threshold is then I_p(T_a).

(P2) In the steady state the junction is warmer than the mount by R_th Q, where Q is the heat released per unit time and R_th is a constant thermal resistance:

T = T_a + R_th Q.

(P3) The voltage across the device has the same value V at all currents and temperatures considered.

(P4) The emitted power is P = S [I − I_p(T)] when I > I_p(T), and zero otherwise. The slope S is a constant with 0 < S < V; a watt per ampere is a volt, so the two can be compared. The heat is what remains of the electrical power, Q = V I − P. Spontaneous emission is thus counted as heat.

2. The threshold equation

At threshold I = I_p(T), so P = 0 and Q = V I. Inserting P2 into P1 gives

I = I₀ exp[(T_a + R_th V I)/T₀].   (1)

The current stands on both sides because it heats the junction that sets the threshold. To bring out the structure, measure the current by the temperature rise it would cause without emission, in units of T₀:

x = R_th V I/T₀.

Multiply (1) by R_th V/T₀ and split the exponential. The result is

x = a exp(x), with a = R_th V I₀ exp(T_a/T₀)/T₀.   (2)

The number a equals R_th V I_p(T_a)/T₀. It is the steady temperature rise that the pulsed threshold current would cause without emission, divided by T₀.

3. When the equation has a solution

Write (2) as

x exp(−x) = a.   (3)

The derivative of the left side is (1 − x) exp(−x). The left side therefore rises from 0 at x = 0 to its maximum 1/e at x = 1, and then falls towards 0. Three cases follow.

If a < 1/e, there are two solutions, x₁ < 1 and x₂ > 1. Between them x exp(−x) > a, which is the same as x > a exp(x).

If a = 1/e, there is one solution, x = 1.

If a > 1/e, there is none.

4. Which solution is the threshold

Equation (1) finds currents at which the threshold condition can be met. It remains to show that lasing starts at x₁, and that no lasing state is overlooked when a is too large. The second point needs care, because emitted light carries energy away and cools the junction.

Let u = (T − T_a)/T₀ be the actual temperature rise in units of T₀, and let s = S/V, so that 0 < s < 1. In these units the threshold current at the actual junction temperature is b = a exp(u). A lasing state has x > b, and P2 with P4 gives

u = x − s (x − b).   (4)

Subtracting b from both sides gives

u − b = (1 − s)(x − b) > 0.

Hence u > a exp(u), or u exp(−u) > a. By section 3 this requires a < 1/e, and it places u between x₁ and x₂. Equation (4) also gives u < x. Every lasing state therefore satisfies x > u > x₁: there is no steady lasing at or below x₁, and none at any current if a ≥ 1/e.

Now take a < 1/e and a current with x₁ < x < x₂. A state without emission would have u = x, but then a exp(u) < x, so the current would exceed the threshold and P1 would demand emission. That state is excluded. To see that a lasing state exists, define

D(u) = u − (1 − s) x − s a exp(u),

whose zeros solve (4). Since a exp(x₁) = x₁,

D(x₁) = (1 − s)(x₁ − x) < 0,

D(x) = s [x − a exp(x)] > 0.

D is continuous, so it vanishes at some u between x₁ and x. There (4) gives x − b = (x − u)/s > 0, and the emitted power is positive. Lasing thus begins at x₁ as the current is raised from zero. The slope S has dropped out of both the threshold and the condition for its existence.

5. The threshold in closed form

The Lambert function W(z) is defined by W exp(W) = z. For −1/e ≤ z < 0 it has two real branches: W₀, with values from −1 up to 0, and W₋₁, with values of −1 or less.

Multiply (3) by −1:

(−x) exp(−x) = −a.

So −x is a value of W(−a). Since x₁ < 1, we have −x₁ > −1, which selects W₀. With I = T₀ x/(R_th V), the continuous-wave threshold is

I_cw = −[T₀/(R_th V)] W₀(−a), for a < 1/e.   (5)

At a = 1/e the formula gives the limiting value, x = 1. The threshold condition is then just met, but by section 4 no current gives positive output.

Two consequences are useful at the bench. First, dividing (1) by I_p(T_a) gives

I_cw/I_p(T_a) = exp(x₁), where x₁ = R_th V I_cw/T₀.   (6)

The logarithm of the ratio of the two thresholds, taken at the same mount temperature, is the junction rise at the continuous-wave threshold in units of T₀.

Second, the logarithm of (3) reads ln x₁ − x₁ = ln a, and ln a grows by 1/T₀ per kelvin of mount temperature. Differentiation with respect to T_a gives

(1/x₁ − 1) dx₁/dT_a = 1/T₀.

Since I_cw is proportional to x₁,

d ln I_cw/dT_a = 1/[T₀ (1 − x₁)].   (7)

If you plot ln I_cw against the mount temperature, the local slope therefore yields an apparent characteristic temperature T₀ (1 − x₁), which is smaller than T₀. It tends to zero as x₁ approaches 1, where the curve becomes vertical.

6. The maximum mount temperature

The number a increases with T_a. The condition a < 1/e is therefore an upper bound on T_a. Setting a = 1/e and taking the logarithm gives

ln(R_th V I₀/T₀) + T_max/T₀ = −1,

T_max = T₀ [ln(T₀/(R_th V I₀)) − 1].   (8)

Steady lasing is possible for T_a < T_max. As T_a approaches T_max from below, x₁ tends to 1, with these results:

junction rise at threshold: R_th V I_cw → T₀,

continuous-wave threshold: I_cw → T₀/(R_th V),

ratio to the pulsed threshold at the same mount temperature: I_cw/I_p(T_a) → e.

The last line follows from (6). The junction itself is then at T_max + T₀.

A second route confirms (8). Solve (1) for the mount temperature at which a given current is a solution:

T_a(I) = T₀ ln(I/I₀) − R_th V I.

Its derivative, T₀/I − R_th V, is positive for smaller currents and negative for larger ones, and vanishes at I = T₀/(R_th V). The maximum of T_a(I) is therefore T₀ ln[T₀/(R_th V I₀)] − T₀, which is (8).

For use with data, replace I₀ by a pulsed threshold I_r at a reference temperature T_r. Then I₀ = I_r exp(−T_r/T₀), and (8) becomes

T_max = T_r + T₀ [ln(T₀/(R_th V I_r)) − 1].   (9)

The distance to the limit can also be read from x₁ at the present mount temperature. Since T_max − T_a = −T₀ (1 + ln a) and ln a = ln x₁ − x₁,

T_max − T_a = T₀ (x₁ − 1 − ln x₁).   (10)

7. Numbers for a model VCSEL

Take a model of an oxide-confined GaAs VCSEL emitting at 850 nm, with the given thermal resistance R_th = 2 K/mW. The other device parameters are assumed: T₀ = 60 K, V = 2 V, and a pulsed threshold I_r = 2 mA at T_r = 300 K. The mount is held at T_a = 330 K.

First check the premise S < V. Let each additional electron of the current yield at most one photon, as a further assumption of the model. Then S is at most hc/(λq) = 1.46 V, where λ is the wavelength and q the elementary charge. This is below the assumed voltage, as required.

The pulsed threshold at the mount temperature is

I_p(T_a) = I_r exp[(T_a − T_r)/T₀] = 3.30 mA.

The heating parameter is

a = R_th V I_p(T_a)/T₀ = 0.220,

which is below 1/e = 0.368, so a continuous-wave threshold exists. The Lambert function gives x₁ = −W₀(−a) = 0.295. With T₀/(R_th V) = 15.0 mA, equation (5) yields

I_cw = 4.43 mA.

This is 1.34 times the pulsed threshold at the same mount temperature. The junction is 17.7 K warmer than the mount, and by (7) the apparent characteristic temperature is 42.3 K.

Equation (9) gives the limit

T_max = 361 K,

which lies 30.9 K above the present mount temperature. At the limit the pulsed threshold is 5.52 mA, the continuous-wave threshold tends to 15.0 mA, and the junction temperature tends to 421 K. The two currents differ by the factor e and the two temperatures by T₀, as derived. These values belong to the model with its assumed parameters; with your own R_th, T₀, V and I_r (measured at your T_r), equations (5) and (9) give those of your device under premises P1 to P4.

Yours,
Henrik